# Why molecular dipoles grow in polar liquids: the reaction field: a program that tests the result

```python
"""Growth of a molecular dipole in a polar liquid.
Result under test: mu = mu_0 / (1 - alpha R), with
R = 2 (eps - 1) / ((2 eps + 1) a^3).
Stability needs (polarizability) x R < 1 along every principal axis;
alpha R < 1 ensures it only for changes along the dipole.
mu_0: gas-phase dipole; alpha: polarizability along it; a: cavity radius;
eps: dielectric constant of the liquid; R mu: reaction field on the molecule.
Internal units: Hartree atomic units with 4 pi eps_0 = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp, dft

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_J = const.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE_J / const.e
DEBYE_SI = 1e-21 / const.c
DIPOLE_D = const.e * BOHR_NM * 1e-9 / DEBYE_SI
FIELD_MVCM = HARTREE_EV / (BOHR_NM * 1e-9) / 1e8


def reaction_factor(eps, radius):
    return 2 * (eps - 1) / ((2 * eps + 1) * radius**3)


# ---- Dielectric problem: unit dipole in a unit sphere, solved on a grid ----
def grid_solution(eps):
    """Return reaction field and radial field just outside the wall."""
    step, n_inside, n_outside = 0.002, 500, 3500
    n = n_inside + n_outside          # last node, far away, has potential 0
    log_r = step * (np.arange(n) - n_inside)
    r = np.exp(log_r)
    medium = np.where(np.arange(n) < n_inside, 1.0, eps)
    face = medium * np.exp(log_r + step / 2) / step
    node_medium = medium.copy()
    node_medium[n_inside] = (1 + eps) / 2
    diagonal = -face - 2 * step * node_medium * r
    diagonal[1:] -= face[:-1]
    # Inner boundary: point dipole plus a field regular at the origin.
    diagonal[0] = -face[0] - r[0] - step * r[0]
    bands = np.zeros((3, n))
    bands[0, 1:] = face[:-1]
    bands[1] = diagonal
    bands[2, :-1] = face[:-1]
    source = np.zeros(n)
    source[0] = -3 / r[0]
    u = solve_banded((1, 1), bands, source)
    field = (1 / r[0]**2 - u[0]) / r[0]
    w = n_inside
    wall_field = (3 * u[w] - 4 * u[w + 1] + u[w + 2]) / (2 * step)
    return field, wall_field


def field_of_wall_charge(amplitude, point):
    """Coulomb sum for surface charge amplitude*cos(theta), unit sphere."""
    cosine, weight = np.polynomial.legendre.leggauss(60)
    angle = 2 * np.pi * np.arange(60) / 60
    sine = np.sqrt(1 - cosine**2)
    wall = np.stack([np.outer(sine, np.cos(angle)),
                     np.outer(sine, np.sin(angle)),
                     np.outer(cosine, np.ones(60))], axis=-1)
    charge = amplitude * np.outer(cosine * weight, np.ones(60)) * np.pi / 30
    separation = np.asarray(point) - wall
    distance = np.linalg.norm(separation, axis=-1)
    return np.einsum("ij,ijk->k", charge / distance**3, separation)


for eps_test in (1.0, 1.8, 5.0, 78.0):
    grid_field, grid_wall = grid_solution(eps_test)
    expected = reaction_factor(eps_test, 1.0)
    assert abs(grid_field - expected) < 1e-3
    assert abs(grid_wall / (6 / (2 * eps_test + 1)) - 1) < 1e-3
    bound_charge = -(eps_test - 1) / (4 * np.pi) * grid_wall
    for place in ([0, 0, 0], [0.3, 0.0, 0.2]):
        coulomb = field_of_wall_charge(bound_charge, place)
        assert np.allclose(coulomb, [0, 0, expected], atol=2e-3)


# ---- Energy argument in the linear model ----
def model_energy(dipole, loop_gain):
    """Unit gas dipole and unit polarizability; loop_gain = alpha R."""
    return (dipole - 1)**2 / 2 - loop_gain * dipole**2 / 2


for gain in (0.2, 0.6):
    lowest = minimize_scalar(model_energy, args=(gain,))
    assert abs(lowest.x - 1 / (1 - gain)) < 1e-5
    assert abs(lowest.fun + gain / (2 * (1 - gain))) < 1e-8
runaway = [model_energy(m, 1.2) for m in (10, 100, 1000)]
assert runaway[0] > runaway[1] > runaway[2]

# ---- Inputs: rounded geometry, rough properties of liquid water ----
bond_nm, angle_deg = 0.096, 104.5
density_g_cm3, molar_mass = 1.0, 18.0
eps_static, eps_fast, eps_reduced = 78.0, 1.8, 5.0
temperature, neighbour_nm = 298.0, 0.28

volume_nm3 = molar_mass / (density_g_cm3 * const.N_A) * 1e21
radius_nm = (3 * volume_nm3 / (4 * np.pi))**(1 / 3)
radius = radius_nm / BOHR_NM
R = reaction_factor(eps_static, radius)
thermal = const.k * temperature / HARTREE_J

# ---- Water molecule, dipole along +z ----
half = np.radians(angle_deg / 2)
bond = bond_nm / BOHR_NM
hx, hz = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (hx, 0, hz)], ["H", (-hx, 0, hz)]],
            unit="Bohr", basis="aug-cc-pvdz", verbose=0)
core = scf.hf.get_hcore(mol)
z_matrix = mol.intor("int1e_r")[2]
repulsion = mol.intor("int2e", aosym="s8")
nuclear_dipole = float(mol.atom_charges() @ mol.atom_coords()[:, 2])


def molecule_in_field(field, guess=None):
    """Hartree-Fock energy (with field energy), dipole, and SCF object."""
    mf = scf.RHF(mol)
    mf._eri = repulsion
    mf.get_hcore = lambda *args: core + field * z_matrix
    mf.conv_tol = 1e-11
    mf.kernel(dm0=guess)
    assert mf.converged
    dipole = nuclear_dipole - np.einsum("ij,ji->", mf.make_rdm1(), z_matrix)
    return mf.e_tot - field * nuclear_dipole, float(dipole), mf


energy_gas, mu_gas, mf_gas = molecule_in_field(0.0)
density_gas = mf_gas.make_rdm1()
small = 0.004
energy_up, mu_up, mf_up = molecule_in_field(small, density_gas)
energy_down, mu_down, mf_down = molecule_in_field(-small, density_gas)
alpha = (mu_up - mu_down) / (2 * small)
alpha_energy = -(energy_up - 2 * energy_gas + energy_down) / small**2
assert abs(alpha_energy / alpha - 1) < 0.01
assert abs(-(energy_up - energy_down) / (2 * small) / mu_gas - 1) < 0.001
gain = alpha * R
mu_linear = mu_gas / (1 - gain)

# ---- Molecule solved in its own reaction field ----
dipoles = [mu_gas]
guess = density_gas
for _ in range(20):
    energy_liquid, mu_new, mf_now = molecule_in_field(R * dipoles[-1], guess)
    guess = mf_now.make_rdm1()
    dipoles.append(mu_new)
    if abs(dipoles[-1] - dipoles[-2]) < 2e-6:
        break
assert abs(dipoles[-1] - dipoles[-2]) < 2e-6
mu_full = dipoles[-1]
field_full = R * mu_full
energy_liquid, mu_check, _ = molecule_in_field(field_full, guess)
assert abs(mu_check - mu_full) < 1e-5
assert mu_full > mu_gas
assert abs(mu_full / mu_linear - 1) < 0.01
first_ratio = (dipoles[1] - dipoles[0]) / dipoles[0]
second_ratio = (dipoles[2] - dipoles[1]) / (dipoles[1] - dipoles[0])
assert abs(first_ratio / gain - 1) < 0.03
assert abs(second_ratio / gain - 1) < 0.06


def free_energy(energy, dipole, field):
    """Distorted molecule plus medium, relative to the gas molecule."""
    return energy + dipole * field - energy_gas - R * dipole**2 / 2


free_full = free_energy(energy_liquid, mu_check, field_full)
free_linear = -R * mu_gas * mu_linear / 2
cost_full = energy_liquid + mu_check * field_full - energy_gas
cost_linear = alpha * (R * mu_linear)**2 / 2
assert abs(free_full / free_linear - 1) < 0.02
assert abs(cost_full / cost_linear - 1) < 0.05
for scale in (0.8, 1.2):
    trial_energy, trial_mu, _ = molecule_in_field(scale * field_full, guess)
    assert free_energy(trial_energy, trial_mu, scale * field_full) > free_full

# ---- Sizes of neglected effects ----
mp2_energy = [e + mp.MP2(m).kernel()[0] for e, m in
              ((energy_down, mf_down), (energy_gas, mf_gas),
               (energy_up, mf_up))]
mu_mp2 = -(mp2_energy[2] - mp2_energy[0]) / (2 * small)
alpha_mp2 = -(mp2_energy[2] - 2 * mp2_energy[1] + mp2_energy[0]) / small**2
mu_mp2_liquid = mu_mp2 / (1 - alpha_mp2 * R)


def growth(eps, size=radius):
    return 1 / (1 - alpha * reaction_factor(eps, size))


growth_ceiling = 1 / (1 - alpha / radius**3)
assert abs(growth(1e8) / growth_ceiling - 1) < 1e-6

grids = dft.gen_grid.Grids(mol)
grids.level = 2
grids.build()
orbitals = dft.numint.eval_ao(mol, grids.coords)
electron_density = dft.numint.eval_rho(mol, orbitals, density_gas)
assert abs(electron_density @ grids.weights - 10) < 0.01
outside = np.linalg.norm(grids.coords, axis=1) > radius  # centred on oxygen
electrons_outside = electron_density[outside] @ grids.weights[outside]

wall_field = 6 * mu_linear / ((2 * eps_static + 1) * radius**3)
neighbour_field = 2 * mu_linear / (neighbour_nm / BOHR_NM)**3

# Thermal spread: slow field from turning neighbours, fast electronic part.
R_fast = reaction_factor(eps_fast, radius)
R_slow = R - R_fast
alpha_fast = alpha / (1 - alpha * R_fast)
spread = alpha_fast * np.sqrt(thermal * R_slow / (1 - alpha_fast * R_slow))
slow_field = np.linspace(-0.10, 0.15, 8001)
response = np.full_like(slow_field, mu_gas)
for _ in range(60):
    response = mu_gas + alpha * (R_fast * response + slow_field)
landscape = ((response - mu_gas)**2 / (2 * alpha) - R_fast * response**2 / 2
             - slow_field * response + slow_field**2 / (2 * R_slow))
probability = np.exp(-(landscape - landscape.min()) / thermal)
probability /= probability.sum()
mean_dipole = probability @ response
sampled_spread = np.sqrt(probability @ (response - mean_dipole)**2)
assert abs(mean_dipole / mu_linear - 1) < 1e-5
assert abs(sampled_spread / spread - 1) < 1e-4

# ---- Printed numbers ----
volume_unit = BOHR_NM**3
print("INPUTS (rounded or rough)")
print(f"O-H bond {bond_nm:.3f} nm, angle {angle_deg:.1f} degrees")
print(f"density {density_g_cm3:.1f} g/cm3, molar mass {molar_mass:.1f} g/mol")
print(f"static eps {eps_static:.0f}, electronic eps {eps_fast:.1f}")
print(f"temperature {temperature:.0f} K")
print("CONVERSIONS")
print(f"1 D/nm3 as a field: {FIELD_MVCM * volume_unit / DIPOLE_D:.4f} MV/cm")
print(f"1 D2/nm3 as an energy: "
      f"{HARTREE_EV * volume_unit / DIPOLE_D**2:.4e} eV")
print("DIELECTRIC TEST (unit dipole, unit radius, eps 78)")
print(f"reaction field from grid {grid_field:.5f}, formula {expected:.5f}")
print("CAVITY AND MOLECULE (HF/aug-cc-pVDZ)")
print(f"volume per molecule {volume_nm3:.5f} nm3")
print(f"cavity radius a {radius_nm:.4f} nm")
print(f"reaction factor R {R / volume_unit:.2f} nm^-3")
print(f"gas dipole mu_0 {mu_gas * DIPOLE_D:.4f} D")
print(f"polarizability alpha {alpha * volume_unit * 1e3:.4f} x 1e-3 nm3")
print(f"loop gain alpha R {gain:.4f}")
print("GROWN DIPOLE")
print(f"growth factor, formula {1 / (1 - gain):.4f}")
print(f"dipole, formula {mu_linear * DIPOLE_D:.4f} D")
print(f"dipole, full self-consistent HF {mu_full * DIPOLE_D:.4f} D")
print(f"formula minus full HF {100 * (mu_linear / mu_full - 1):.3f} %")
for number, value in enumerate(dipoles[:5]):
    print(f"HF dipole after round {number}: {value * DIPOLE_D:.4f} D")
print(f"first increment / mu_0 {first_ratio:.4f}")
print(f"second increment / first {second_ratio:.4f}")
print(f"reaction field, formula {R * mu_linear * FIELD_MVCM:.2f} MV/cm")
print("ENERGIES")
print(f"distortion cost: formula {cost_linear * HARTREE_EV:.4f} eV, "
      f"HF {cost_full * HARTREE_EV:.4f} eV")
print(f"net free energy: formula {free_linear * HARTREE_EV:.4f} eV, "
      f"HF {free_full * HARTREE_EV:.4f} eV")
print("GROWTH FACTOR AGAINST EPS")
for eps_value in (eps_fast, eps_reduced, eps_static):
    print(f"eps {eps_value:.1f}: {growth(eps_value):.4f}")
print(f"eps infinite: {growth_ceiling:.4f}")
print("NEGLECTED EFFECTS")
print(f"MP2 gas dipole {mu_mp2 * DIPOLE_D:.4f} D")
print(f"MP2 polarizability {alpha_mp2 * volume_unit * 1e3:.4f} x 1e-3 nm3")
print(f"MP2 growth factor {mu_mp2_liquid / mu_mp2:.4f}")
print(f"MP2 liquid dipole {mu_mp2_liquid * DIPOLE_D:.4f} D")
for scale in (0.9, 1.1):
    factor = growth(eps_static, scale * radius)
    print(f"radius x {scale:.1f}: growth {factor:.4f}, "
          f"dipole {factor * mu_gas * DIPOLE_D:.4f} D")
print(f"electrons outside cavity (centre on O) {electrons_outside:.3f}")
print(f"field just outside wall, on axis {wall_field * FIELD_MVCM:.2f} MV/cm")
print(f"dipole x wall field / kT {mu_linear * wall_field / thermal:.3f}")
print(f"one aligned neighbour at {neighbour_nm:.2f} nm: "
      f"{neighbour_field * FIELD_MVCM:.2f} MV/cm")
print(f"thermal spread of dipole {spread * DIPOLE_D:.4f} D")
print("all good")
```

It prints:

```
INPUTS (rounded or rough)
O-H bond 0.096 nm, angle 104.5 degrees
density 1.0 g/cm3, molar mass 18.0 g/mol
static eps 78, electronic eps 1.8
temperature 298 K
CONVERSIONS
1 D/nm3 as a field: 0.2998 MV/cm
1 D2/nm3 as an energy: 6.2415e-04 eV
DIELECTRIC TEST (unit dipole, unit radius, eps 78)
reaction field from grid 0.98090, formula 0.98089
CAVITY AND MOLECULE (HF/aug-cc-pVDZ)
volume per molecule 0.02989 nm3
cavity radius a 0.1925 nm
reaction factor R 137.46 nm^-3
gas dipole mu_0 2.0011 D
polarizability alpha 1.1980 x 1e-3 nm3
loop gain alpha R 0.1647
GROWN DIPOLE
growth factor, formula 1.1972
dipole, formula 2.3956 D
dipole, full self-consistent HF 2.3947 D
formula minus full HF 0.036 %
HF dipole after round 0: 2.0011 D
HF dipole after round 1: 2.3299 D
HF dipole after round 2: 2.3840 D
HF dipole after round 3: 2.3929 D
HF dipole after round 4: 2.3944 D
first increment / mu_0 0.1643
second increment / first 0.1646
reaction field, formula 98.72 MV/cm
ENERGIES
distortion cost: formula 0.0405 eV, HF 0.0404 eV
net free energy: formula -0.2056 eV, HF -0.2056 eV
GROWTH FACTOR AGAINST EPS
eps 1.8: 1.0620
eps 5.0: 1.1391
eps 78.0: 1.1972
eps infinite: 1.2018
NEGLECTED EFFECTS
MP2 gas dipole 1.8685 D
MP2 polarizability 1.3452 x 1e-3 nm3
MP2 growth factor 1.2269
MP2 liquid dipole 2.2924 D
radius x 0.9: growth 1.2918, dipole 2.5850 D
radius x 1.1: growth 1.1412, dipole 2.2836 D
electrons outside cavity (centre on O) 0.073
field just outside wall, on axis 3.85 MV/cm
dipole x wall field / kT 0.747
one aligned neighbour at 0.28 nm: 65.43 MV/cm
thermal spread of dipole 0.0816 D
all good
```
